# Oxide Depth from Backscattered-Ion Energy: The Surface-Energy Approximation

## From an energy shift to a depth

A beam of helium ions strikes an oxidized silicon wafer, and a detector records the energies of the ions scattered backwards. An ion that hits a silicon atom at the surface returns with an energy fixed by the collision. An ion that hits a silicon atom deeper in the oxide returns with less, because it has also lost energy to electrons on the way in and out. The spectrum therefore carries a depth scale. The question is how many electronvolts of shift correspond to one nanometre of oxide.

Let an ion of mass $M_1$ and energy $E_0$ enter a flat, laterally uniform oxide. At perpendicular depth $x$ it has energy $E$, scatters through laboratory angle $\theta$ from an atom of mass $M_2>M_1$, and leaves the collision with energy $KE$. It emerges from the same surface with energy $E_1$. The stopping power $S(E)>0$ is the mean energy lost per unit path length, so that along either leg

$$
\frac{dE}{ds}=-S(E). \tag{1}
$$

We assume straight legs, one large-angle collision, a smooth $S$, and no fluctuations about the mean loss. The measured shift is taken positive and is referred to the surface edge of the same element:

$$
\Delta E=KE_0-E_1. \tag{2}
$$

## Path lengths

Let $\theta_1$ and $\theta_2$ be the acute angles of the inward and outward paths to the surface normal. A leg of length $s$ covers a perpendicular distance $s\cos\theta_i$. The two lengths are therefore

$$
s_{\rm in}=ax,\quad s_{\rm out}=bx,\qquad
a=\frac1{\cos\theta_1},\quad b=\frac1{\cos\theta_2}. \tag{3}
$$

The angles are linked by the position of the detector. Take $z$ along the inward normal and tilt the sample about the $y$ axis, so that the incident direction is $\mathbf u=(\sin\theta_1,0,\cos\theta_1)$. If the detector is displaced from the beam along the tilt axis, the outgoing direction is $\mathbf u'=\cos\theta\,\mathbf u+\sin\theta\,\hat{\mathbf y}$. It makes the required angle with the beam, since $\mathbf u\cdot\mathbf u'=\cos\theta$. Its inward component is $\cos\theta\cos\theta_1$, which is negative for backscattering. The cosine to the outward normal is minus this component:

$$
\cos\theta_2=-\cos\theta\cos\theta_1=\cos\theta_1\cos(\pi-\theta). \tag{4}
$$

Equation (4) belongs to this detector position. For another position $\theta_2$ must be found again, but (3) is unchanged.

## The kinematic factor

The collision is elastic and nonrelativistic, with the target atom initially at rest. Let the ion's speed change from $v$ to $v'$ and let the atom recoil with speed $V$. Momentum conservation gives the recoil momentum as a vector difference, whose square is

$$
M_2^2V^2=M_1^2\left(v^2+v'^2-2vv'\cos\theta\right). \tag{5}
$$

Energy conservation, multiplied by $2M_2$, gives $M_2^2V^2=M_1M_2(v^2-v'^2)$. Equating the two expressions, dividing by $M_1v^2$, and writing $r=v'/v$, we find

$$
M_2(1-r^2)=M_1(1+r^2-2r\cos\theta).
$$

Collecting powers of $r$,

$$
(M_1+M_2)r^2-2M_1r\cos\theta-(M_2-M_1)=0. \tag{6}
$$

The product of the roots is $-(M_2-M_1)/(M_1+M_2)<0$, so one root is positive, and it has the plus sign before the square root. The discriminant contains $M_1^2\cos^2\theta+M_2^2-M_1^2=M_2^2-M_1^2\sin^2\theta$. Since kinetic energy is proportional to the square of the speed, $K=r^2$:

$$
K=\left[\frac{M_1\cos\theta+\sqrt{M_2^2-M_1^2\sin^2\theta}}{M_1+M_2}\right]^2. \tag{7}
$$

The energy has dropped out. The same $K$ applies at the surface and at depth, which lets one number convert the inward loss. For $M_2\gg M_1$, $K$ tends to one; for $\theta=\pi$ it becomes $[(M_2-M_1)/(M_2+M_1)]^2$.

## Splitting the energy shift

Add and subtract $KE$ in (2):

$$
\Delta E=K(E_0-E)+(KE-E_1). \tag{8}
$$

The first bracket is the energy lost on the way in. An ion arriving with a deficit $\delta=E_0-E$ leaves the collision with a deficit $K\delta$, because the collision multiplies its whole energy by $K$. The second bracket is lost after the collision and reaches the detector at full size.

Separating variables in (1) and integrating over each leg gives

$$
\int_E^{E_0}\frac{dE'}{S(E')}=ax,\qquad
\int_{E_1}^{KE}\frac{dE'}{S(E')}=bx. \tag{9}
$$

Because $1/S$ is continuous, the mean-value theorem turns the first integral into $(E_0-E)/S(E_{\rm in})$ for some $E_{\rm in}$ between $E$ and $E_0$. The second becomes $(KE-E_1)/S(E_{\rm out})$, with $E_{\rm out}$ between $E_1$ and $KE$. Inserting both in (8),

$$
\Delta E=\left[KaS(E_{\rm in})+bS(E_{\rm out})\right]x. \tag{10}
$$

Within the assumptions made so far this holds at any depth from which the ion can emerge. Its difficulty is that the two intermediate energies depend on the unknown $x$.

For a thin layer the ion loses little energy. Then $E_{\rm in}\to E_0$, while $E_{\rm out}\to KE_0$. Replacing the intermediate energies by these surface values gives the surface-energy approximation:

$$
\boxed{\Delta E\simeq Fx,\qquad
F=\frac{K\,S(E_0)}{\cos\theta_1}+\frac{S(KE_0)}{\cos\theta_2}} \tag{11}
$$

and hence $x\simeq\Delta E/F$. The outward stopping is evaluated at $KE_0$, since even an ion scattered at the surface starts outward with that energy.

## The first correction and its sign

To see how (11) fails, expand each leg to second order. Differentiating (1) along the path gives $d^2E/ds^2=-S'(E)\,dE/ds=S(E)S'(E)$, where the prime on $S$ means differentiation with respect to energy. With $S_0=S(E_0)$ and $S_0'=S'(E_0)$, the energy just before the collision is

$$
E=E_0-S_0ax+\tfrac12S_0S_0'a^2x^2+O(x^3). \tag{12}
$$

The outward leg starts at $KE$, so similarly

$$
E_1=KE-S(KE)bx+\tfrac12S(KE)S'(KE)b^2x^2+O(x^3). \tag{13}
$$

Let $S_1=S(KE_0)$ and $S_1'=S'(KE_0)$. From (12), $KE=KE_0-KS_0ax+O(x^2)$, and therefore $S(KE)=S_1-KS_0S_1'ax+O(x^2)$. This change must be kept in the linear term of (13); in the quadratic term $S_1S_1'$ is sufficient. Substitution gives

$$
\begin{aligned}
E_1={}&KE_0-(KS_0a+S_1b)x\\
&+\left(\tfrac12KS_0S_0'a^2+KS_0S_1'ab+\tfrac12S_1S_1'b^2\right)x^2+O(x^3).
\end{aligned}
$$

Subtracting from $KE_0$,

$$
\Delta E=Fx-Cx^2+O(x^3), \tag{14}
$$

$$
C=\tfrac12KS_0S_0'a^2+KS_0S_1'ab+\tfrac12S_1S_1'b^2. \tag{15}
$$

The three terms have distinct origins: the change of stopping during the inward leg, the lower starting energy of the outward leg, and the change of stopping during the outward leg. If the shift is divided by $F$, the inferred depth is

$$
x_{\rm inf}=\frac{\Delta E}{F}=x\left(1-\frac{C}{F}x\right)+O(x^3). \tag{16}
$$

Where stopping rises as the ion slows, $S'<0$. If this holds at both surface energies, $C<0$ and a thin layer's depth is overestimated. If $S'>0$ at both, it is underestimated. If the signs differ, the terms can cancel and the cubic term may matter early.

Two simple stopping laws show both signs. For $S=\beta E$, each leg is an exponential decay, and

$$
\Delta E=KE_0\left[1-e^{-\beta(a+b)x}\right],
$$

which lies below its initial tangent. For $S=\gamma/E$, equation (1) gives $d(E^2)/ds=-2\gamma$. Thus $E^2=E_0^2-2\gamma ax$ and $E_1^2=K^2E^2-2\gamma bx=K^2E_0^2-2\gamma(K^2a+b)x$. For this law $F=\gamma(K^2a+b)/(KE_0)$, so

$$
\Delta E=KE_0\left[1-\sqrt{1-\frac{2Fx}{KE_0}}\right]
=Fx+\frac{F^2x^2}{2KE_0}+\cdots, \tag{17}
$$

which lies above the tangent. For constant stopping, (10) reduces to (11) at every depth from which the ion emerges.

## Inverting a larger shift

When the linear estimate is too coarse, (9) can be solved numerically for $x$. The solution is unique. To show this, differentiate both relations with respect to $x$:

$$
\frac{dE}{dx}=-aS(E),\qquad
\frac{K}{S(KE)}\frac{dE}{dx}-\frac{1}{S(E_1)}\frac{dE_1}{dx}=b.
$$

Eliminating $dE/dx$ and using $d\Delta E/dx=-dE_1/dx$,

$$
\frac{d\Delta E}{dx}=S(E_1)\left[b+\frac{KaS(E)}{S(KE)}\right]>0. \tag{18}
$$

The shift increases steadily with depth, so one shift from a known element corresponds to one depth. At $x=0$ the right side is $F$. Uniqueness does not remove errors in $S$ or in the measured energy.

There is also a limit on what the energy can reveal. Write $S=N\varepsilon$, where $N$ is the number of SiO$_2$ molecules per volume and $\varepsilon$ the stopping cross-section per molecule. Equation (11) becomes

$$
\Delta E\simeq\left[Ka\,\varepsilon(E_0)+b\,\varepsilon(KE_0)\right]Nx. \tag{19}
$$

The shift determines the areal density $Nx$. A thickness in nanometres follows after $N$ has been supplied. At fixed $\varepsilon$, a less dense film with the same $Nx$ gives the same shift.

## A 100 nm oxide on silicon

Consider 2 MeV helium ions, a scattering angle of $170^\circ$, and 100 nm of SiO$_2$ of density 2.2 g/cm³. The ion mass is taken as that of the helium nucleus, $M_1=4.0015$ u, and the target masses are the mass numbers 28 and 16. The stopping power is a smooth model. With $q^2=e^2/(4\pi\epsilon_0)$, $Z_1=2$, electron mass $m$, electron density $n_e=30N$, and $mv^2=2Em/M_1$, it is

$$
S=\left(S_H^{-2}+S_L^{-2}\right)^{-1/2},\quad
S_H=\frac{4\pi Z_1^2q^4n_e}{mv^2}\ln\!\left(1+\frac{2mv^2}{I}\right),
$$

with $S_L=A\sqrt{E/(1\,\mathrm{MeV})}$. The rough parameters are $I=140$ eV and $A=560$ eV/nm. The high-energy branch has the Bethe form; the square-root branch and the interpolation produce a maximum, here at 0.745 MeV.

At normal incidence $a=1$, and (4) gives $\theta_2=10^\circ$ and $b=1.0154$. The model has $S(E_0)=258.80$ eV/nm. For silicon, $K=0.56482$ and $S(KE_0)=318.07$ eV/nm, so

$$
F_{\rm Si}=0.56482(258.80)+1.0154(318.07)
=146.18+322.97=469.15\ \mathrm{eV/nm}.
$$

The predicted shift is 46.92 keV. Numerical integration of (1) along both legs gives 47.16 keV. Treated as a measurement, this shift yields

$$
x_{\rm inf}=\frac{47158\ \mathrm{eV}}{469.15\ \mathrm{eV/nm}}=100.5\ \mathrm{nm}.
$$

The overestimate is 0.5% of the true depth. Equation (15) explains it: $C=-0.02447$ eV/nm², so $-Cx^2$ is 245 eV, close to the 243 eV difference between the two shifts. If $K$ were omitted from the inward term, the denominator would be $258.80+322.97=581.77$ eV/nm and the inferred depth would fall to 81.1 nm.

In the spectrum, silicon in the oxide extends from the surface edge at 1129.7 keV down to 1082.5 keV. At the lower energy the substrate begins and the silicon concentration rises. The yield steps up there only if the beam does not channel. In a single-crystal wafer whose normal is a $\langle100\rangle$ axis, the critical angle is about $0.5^\circ$, while the typical deflection in the oxide is about $0.2^\circ$, so a beam exactly along the normal gives a suppressed substrate yield. A tilt of a few degrees off the axis and away from major planes avoids this. The oxygen signal ends at the interface, so the width of its peak gives a second measure of thickness.

For oxygen, $K=0.36260$ and $S(KE_0)=333.46$ eV/nm, giving $F_{\rm O}=93.84+338.61=432.45$ eV/nm. The linear and traced shifts are 43.245 and 43.242 keV. This close agreement is a cancellation. The inward contribution exceeds its linear estimate by about 0.03 keV, since stopping rises as the ion slows from 2 MeV. The outward leg starts below the stopping maximum, where stopping falls as the ion slows, and its contribution is smaller by about the same amount. Although $C=-0.00113$ eV/nm² predicts a slight overestimate, the traced shift gives a slight underestimate: at 100 nm the higher-order terms already outweigh the quadratic one.

The agreement does not persist in thick films. At normal incidence, a 1000 nm depth is inferred as 1040 nm from silicon and 957 nm from oxygen. The errors are about $+4\%$ and $-4\%$ of the true depth. These figures belong to the model curve. The oxygen error, including its sign in thin films, is sensitive to the position of the stopping maximum, which the rough parameters do not fix accurately.

Now tilt the sample to $60^\circ$, keeping the beam energy and scattering angle fixed. Equation (4) gives $\theta_2=60.5^\circ$, so $a=2$ and $b=2.0309$. Both path factors double, and $F_{\rm Si}$ rises to 938.3 eV/nm. A given energy resolution then corresponds to half the depth interval, but the ion loses more energy per nanometre of depth. The silicon estimate for the 100 nm film accordingly moves to 101.0 nm.

The expansion was tested for both elements at both tilts. At a depth of 0.1 nm, the traced shift divided by depth agreed with $F$ to within two parts in $10^5$. The quadratic coefficient extracted from depths of 5 and 10 nm agreed with (15) to within 1% of the summed magnitudes of its three terms.

## What limits a real measurement

The beam energy, angle and film thickness are in the usual range for this technique, and the density is typical of thermal oxide. The stopping curve has a realistic magnitude but is not accurate enough to calibrate an instrument. This matters more than the linearization for the 100 nm film. If the true stopping were 5% higher than the curve used in the analysis, the silicon depth would be reported as 105.6 nm instead of 100.5 nm.

Detector resolution limits how sharply an interface is seen. A rough value of 15 keV full width at half maximum corresponds to $15000/469.15=32$ nm for silicon at normal incidence, and to 16 nm at $60^\circ$ tilt. This is the width of a blurred edge, not the uncertainty of its fitted position, which also depends on the counts and on the model of the spectrum.

Fluctuations in the electronic loss broaden the edge further. For a free electron at impact parameter $p$, the energy transfer is $T=T_m/[1+(p/p_0)^2]$, with $T_m=2mv^2$ and $p_0=Z_1q^2/(mv^2)$. Its second moment is

$$
\int_0^\infty T^2\,2\pi p\,dp=\pi p_0^2T_m^2=4\pi Z_1^2q^4. \tag{20}
$$

For independent collisions, the variance per path length is this moment times $n_e$. The collision multiplies an inward energy deviation by $K$ and its variance by $K^2$. Neglecting the change of the spread caused by $S'$, the variance at the detector is

$$
\Omega^2=4\pi Z_1^2q^4n_e(K^2a+b)x. \tag{21}
$$

For silicon at 100 nm and normal incidence the full width at half maximum, $2\sqrt{2\ln2}\,\Omega$, is 7.1 keV. Added in quadrature to the detector width, it raises the depth width from 32 to 35 nm. At $60^\circ$ tilt the variance doubles, the width becomes about 10 keV, and the depth width rises from 16 to 19 nm. This is a rough estimate, because it treats all 30 electrons of a molecule as free. The largest transfer $T_m$ is only 1.1 keV at 2 MeV, below the binding energy of about 1.8 keV of silicon's innermost electrons.

The remaining effects are of different kinds:

- Nuclear stopping, estimated from screened Rutherford collisions, is 0.14% of electronic stopping at the silicon value of $KE_0$. The second digit depends on the screening: the universal (ZBL) potential gives 0.12%.
- Multiple small-angle scattering on the tilted exit path has an estimated rms angle of $1.2^\circ$. This rms is weighted by rare large deflections; the median angle is about $0.5^\circ$. Applying the rms deflection to the whole leg changes its length by about 3.6%, which is an upper estimate. Only the component in the plane of the normal and the exit direction counts, and the deflection builds up along the leg; together these divide the figure by $\sqrt6$, to an rms spread of about 1.5%. At more grazing exit the straight-path assumption becomes worse.
- A detector aperture of $\pm1^\circ$ spreads the silicon surface edge by 2.0 keV.
- The surface edge of silicon of mass 29 lies 22.8 keV above that of mass 28. This exceeds the detector width, so the minor isotopes belong in a fit to the spectrum of natural silicon.
- The relativistic parameter $\gamma-1$ is $5\times10^{-4}$, and relativistic kinematics would lower the silicon edge by about 0.13 keV, to $K=0.56476$. True isotope masses in place of mass numbers lower it by a further 0.5 keV. Both shifts are small against the detector width but change the last digits quoted for $K$ and the edge.

Roughness and lateral variations of thickness also blur the interface, and an unrecognized surface layer would add its own losses on both legs. These effects are outside the uniform-film model. Under the stated conditions the areal density is $2.204\times10^{17}$ molecules/cm². The silicon factor in (19) is 212.8 eV per $10^{15}$ molecules/cm², so the traced shift gives $47158/212.8=221.6$ in those units, or $2.216\times10^{17}$ molecules/cm². The excess is the same 0.5% linearization error found in the thickness. The numerical output below lists the shifts and inferred depths for both elements and both tilts.

## Table of computed values

```
Incident energy: 2.000 MeV
Scattering angle: 170.0 deg
Oxide thickness: 100.0 nm; density 2.20 g/cm3
Mean excitation energy in model: 140 eV
Low-energy amplitude at 1 MeV: 560 eV/nm
Molecular density: 22.044 per nm3
Areal density of film: 2.204e+17 molecules/cm2
S(E0): 258.80 eV/nm; slope -61.63 eV/nm/MeV
Model stopping peak at: 0.745 MeV
Si: mass 28 u, K 0.56482, K*E0 1129.65 keV
Si: S(K*E0) 318.07 eV/nm; slope -63.92 eV/nm/MeV
O: mass 16 u, K 0.36260, K*E0 725.20 keV
O: S(K*E0) 333.46 eV/nm; slope 6.58 eV/nm/MeV
Tilt 0 deg: path factors in 1.0000, out 1.0154; exit angle 10.00 deg
  Si: inward term 146.18, outward 322.97, F 469.15 eV/nm
  Si: energies before/after/exit 1974.04/1114.99/1082.49 keV
  Si: shift F*x 46.915 keV, traced 47.158 keV
  Si: C -2.447e-02 eV/nm2; inferred depth 100.52 nm
  O: inward term 93.84, outward 338.61, F 432.45 eV/nm
  O: energies before/after/exit 1974.04/715.79/681.96 keV
  O: shift F*x 43.245 keV, traced 43.242 keV
  O: C -1.132e-03 eV/nm2; inferred depth 99.99 nm
Tilt 60 deg: path factors in 2.0000, out 2.0309; exit angle 60.50 deg
  Si: inward term 292.36, outward 645.95, F 938.31 eV/nm
  Si: energies before/after/exit 1947.92/1100.23/1034.86 keV
  Si: shift F*x 93.831 keV, traced 94.788 keV
  Si: C -9.790e-02 eV/nm2; inferred depth 101.02 nm
  O: inward term 187.69, outward 677.21, F 864.90 eV/nm
  O: energies before/after/exit 1947.92/706.32/638.79 keV
  O: shift F*x 86.490 keV, traced 86.416 keV
  O: C -4.530e-03 eV/nm2; inferred depth 99.91 nm
Si cross-section factor: 212.82 eV per 1e15 molecules/cm2
Si depth if K is left off inward loss: 81.06 nm
Si at 300 nm, normal: inferred 304.5 nm, error 1.51 %
O at 300 nm, normal: inferred 299.3 nm, error -0.24 %
Si at 1000 nm, normal: inferred 1039.5 nm, error 3.95 %
O at 1000 nm, normal: inferred 957.3 nm, error -4.27 %
Detector FWHM: 15.0 keV = 31.97 nm (Si, normal)
Straggling FWHM from 100 nm: 7.14 keV; combined 35.41 nm
Detector FWHM at 60 deg tilt: 15.99 nm (Si)
Nuclear/electronic stopping at Si K*E0: 0.136 %
Multiple-scattering rms angle, tilted exit: 1.17 deg
Upper estimate of exit-path spread: 3.59 %
Edge offset of mass-29 Si: 22.77 keV
Si edge spread for +/-1 deg aperture: 1.96 keV
Relativistic gamma minus one: 5.37e-04
Si depth if true stopping is 5 % higher: 105.57 nm
```
